**Coloured-noise stabilization of multiple-time-step dynamics**

A fast mode of frequency Ω is kicked every outer step Δt by a slow force −κq and coupled to a thermostat with friction spectrum Γ(ω) = γω²/(ω² + α²). For weak coupling, its resonances are stable when Γ(Ω) > |κ|/Ω, and for κ > 0 the worst relative variance error near a resonance, taken at the end of an outer step, is r/[2(1−r)], with r = κ/(ΩΓ). The program asserts the thresholds by bisection on the spectral radius of the transfer matrix, for three resonances and for negative κ. It also asserts the determinant identity behind the threshold, the convergence of the variance formulas to the full covariance solution as the coupling shrinks, and the added inertia and weak damping of a slow mode. An ensemble of explicit trajectories with a finite inner loop is compared with the covariance equation. The output shows critical frictions within about 2% of the formula and, at ten times the threshold, stability at every scanned step from 20 to 699.5 a.u. Variance errors of several percent remain at the ends of the outer steps near the resonances, and the slow mode's frequency is lowered by about 9%.

## Verification by program

```python
"""Multiple-time-step dynamics stabilized by high-frequency coloured noise.

Result under test: a fast mode (frequency Omega) kicked every outer step dt by
a slow force -kappa*q is stable at all its resonances Omega*dt = n*pi when the
thermostat friction Gamma(Omega) exceeds |kappa|/Omega (weak coupling). For
kappa > 0 the worst relative variance error near a resonance, taken at the end
of an outer step, is r/(2(1-r)), r = kappa/(Omega*Gamma).
Thermostat kernel: K(s) = gamma*s/(s+alpha), from one auxiliary momentum.
State vector: (q, p, auxiliary momentum), mass-weighted, atomic units.
A kernel is stored as (direct friction, coupling, auxiliary decay rate).
"""
import numpy as np
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants

FS = physical_constants["atomic unit of time"][0] * 1e15
KELVIN = physical_constants["hartree-kelvin relationship"][0]

omega_fast = 0.015
kappa = 0.0015**2
kT = 0.001
alpha = omega_fast
gamma = 0.003
omega_slow = 0.0005


def coloured(strength, decay):
    return strength, np.sqrt(strength * decay), decay


def friction(kernel, w):
    """Complex friction K(i*w) after elimination of the auxiliary momentum."""
    direct, coupling, decay = kernel
    return direct - coupling**2 / (1j * w + decay)


def generator(spring, kernel):
    direct, coupling, decay = kernel
    return np.array([[0.0, 1.0, 0.0],
                     [-spring, -direct, -coupling],
                     [0.0, -coupling, -decay]])


def half_kick(curvature, dt):
    kick = np.eye(3)
    kick[1, 0] = -0.5 * curvature * dt
    return kick


def transfer(spring, curvature, kernel, dt):
    kick = half_kick(curvature, dt)
    return kick @ expm(generator(spring, kernel) * dt) @ kick


def flow_noise(spring, kernel, dt):
    """Noise covariance of the flow between kicks, by a block exponential."""
    direct, coupling, decay = kernel
    G = generator(spring, kernel)
    D = 2 * kT * np.array([[0, 0, 0], [0, direct, coupling],
                           [0, coupling, decay]])
    block = expm(np.block([[-G, D], [np.zeros((3, 3)), G.T]]) * dt)
    return block[3:, 3:].T @ block[:3, 3:]


def covariance(spring, curvature, kernel, dt):
    """Stationary covariance at the end of an outer step."""
    M = transfer(spring, curvature, kernel, dt)
    kick = half_kick(curvature, dt)
    Q = kick @ flow_noise(spring, kernel, dt) @ kick.T
    return np.linalg.solve(np.eye(9) - np.kron(M, M), Q.ravel()).reshape(3, 3)


def radii(spring, curvature, kernel, steps):
    """Spectral radius of the transfer matrix for many outer steps."""
    w, V = np.linalg.eig(generator(spring, kernel))
    phases = np.exp(np.outer(steps, w))
    E = ((V[None, :, :] * phases[:, None, :]) @ np.linalg.inv(V)).real
    E[:, 1, :] -= curvature * steps[:, None] * E[:, 0, :]
    return np.abs(np.linalg.eigvals(E)).max(axis=1)


def response_sum(spring, kernel, w0, dt, nmax):
    w = w0 + 2 * np.pi * np.arange(-nmax, nmax + 1) / dt
    return np.sum(1 / (spring - w**2 + 1j * w * friction(kernel, w)))


spring = omega_fast**2
kernel = coloured(gamma, alpha)
Gamma = friction(kernel, omega_fast).real
threshold = kappa / omega_fast
r = threshold / Gamma
half_period = np.pi / omega_fast
undamped = (0.0, 0.0, alpha)

# The flow between kicks must preserve the thermal distribution of fast force.
thermal = kT * np.diag([1 / spring, 1.0, 1.0])
E = expm(generator(spring, kernel) * 200.0)
scale_q = np.diag([omega_fast, 1.0, 1.0])
mismatch = flow_noise(spring, kernel, 200.0) - (thermal - E @ thermal @ E.T)
assert np.abs(scale_q @ mismatch @ scale_q).max() < 1e-9 * kT

# Resonance without thermostat: lower edge and largest growth.
edge = brentq(lambda t: np.cos(omega_fast * t / 2)
              - kappa * t / (2 * omega_fast) * np.sin(omega_fast * t / 2),
              0.9 * half_period, half_period)
worst = brentq(lambda t: omega_fast * t - np.pi
               + np.arctan(kappa * t / (2 * omega_fast)),
               0.9 * half_period, half_period)
growth = np.log(radii(spring, kappa, undamped, np.array([worst]))[0])
assert abs(growth - np.arcsinh(kappa * worst / (2 * omega_fast))) < 1e-8
around = radii(spring, kappa, undamped, np.array([edge - 0.05, edge + 0.05]))
assert around[0] < 1 + 1e-9 and around[1] > 1 + 1e-4

# Determinant ratio against the sum over responses at aliased frequencies.
identity_error = 0.0
for fraction in (0.0, 0.4, 1.0):
    w0 = fraction * np.pi / 200.0
    lam = np.exp(1j * w0 * 200.0)
    M = transfer(spring, kappa, kernel, 200.0)
    ratio = (np.linalg.det(lam * np.eye(3) - M)
             / np.linalg.det(lam * np.eye(3) - E))
    series = 1 + kappa * response_sum(spring, kernel, w0, 200.0, 20000)
    identity_error = max(identity_error, abs(ratio - series))
assert identity_error < 2e-6  # truncated tail of the series

# Stability scan: too weak a thermostat, then the chosen one.
steps = np.arange(20.0, 700.0, 0.5)
weak = coloured(threshold, alpha)  # half the critical friction at Omega
weak_radius = radii(spring, kappa, weak, steps)
margin = np.array([min(1 + kappa * response_sum(spring, weak, w0, t, 600).real
                       for w0 in (0.0, np.pi / t)) for t in steps])
clear = np.abs(margin) > 1e-3  # exclude only the series truncation error
assert np.array_equal(weak_radius[clear] < 1, margin[clear] > 0)
assert np.any(weak_radius[clear] > 1)
strong_radius = radii(spring, kappa, kernel, steps)
assert strong_radius.max() < 1


def critical_friction(curvature, order):
    """Smallest friction at Omega that removes one resonance, by bisection."""
    window = order * np.linspace(204.0, 216.0, 2401)
    low, high = 0.4 * threshold, 6 * threshold
    for _ in range(18):
        middle = 0.5 * (low + high)
        trial = coloured(middle, alpha)
        if radii(spring, curvature, trial, window).max() > 1:
            low = middle
        else:
            high = middle
    return friction(coloured(high, alpha), omega_fast).real


cases = [(kappa, 1), (kappa, 2), (kappa, 3), (-kappa, 1)]
critical = [critical_friction(*case) for case in cases]
# Corrections are of relative order kappa/Omega^2 and Gamma/Omega (1 percent).
assert all(abs(value / threshold - 1) < 0.03 for value in critical)

# Resonant variance formulas against the full solution as coupling shrinks.
deviations = []
for scale in (1.0, 0.1, 0.01):
    trial = coloured(scale * gamma, alpha)
    K = friction(trial, omega_fast)
    g = scale * kappa / (2 * omega_fast)
    found, predicted = [], []
    for nu in K.real * np.linspace(-2, 2, 81):
        dt = np.pi / (omega_fast - K.imag / 2 - nu)
        C = covariance(spring, scale * kappa, trial, dt)
        found.append([C[0, 0] * spring / kT, C[1, 1] / kT])
        den = K.real**2 + 4 * nu * (nu + 2 * g)
        predicted.append([1 - 4 * g * nu / den, 1 + 4 * g * (nu + 2 * g) / den])
    found = np.array(found)
    deviations.append(np.abs(found - np.array(predicted)).max())
assert deviations[1] < deviations[0] / 5
assert deviations[2] < deviations[1] / 5 and deviations[2] < 1e-3
peak_errors = found.max(axis=0) - 1
bound = r / (2 * (1 - r))
assert np.abs(peak_errors - bound).max() < 1e-3

# Added inertia from causality, and the decay rate that makes it smallest.
inertia_integral = 2 / np.pi * quad(
    lambda x: friction(kernel, alpha * x).real / (alpha * x**2), 0, np.inf)[0]
assert abs(inertia_integral / (gamma / alpha) - 1) < 1e-6
best = minimize_scalar(
    lambda x: 1 / (x * friction(coloured(1.0, x * omega_fast),
                                omega_fast).real),
    bounds=(0.2, 5), method="bounded").x
assert abs(best - 1) < 1e-3

# Slow mode: no fast force, its whole restoring force comes in outer kicks.
outer = 300.0


def slowest_multiplier(trial):
    values = np.linalg.eigvals(transfer(0.0, omega_slow**2, trial, outer))
    return values[np.argmax(np.abs(values))]


lam = slowest_multiplier(kernel)
slow_frequency = abs(np.angle(lam)) / outer
slow_damping = -2 * np.log(abs(lam)) / outer
inertia = 1 + gamma / alpha
frequency_formula = omega_slow / np.sqrt(inertia)
damping_formula = gamma * omega_slow**2 / (alpha * inertia)**2
assert abs(slow_frequency / frequency_formula - 1) < 0.01
assert abs(slow_damping / damping_formula - 1) < 0.02
lam_white = slowest_multiplier((Gamma, 0.0, alpha))
assert abs(np.angle(lam_white)) < 1e-10  # overdamped: no oscillation
white_rate = -np.log(abs(lam_white)) / outer
C = covariance(0.0, omega_slow**2, kernel, outer)
slow_q_error = C[0, 0] * omega_slow**2 / kT - 1
slow_p_error = C[1, 1] / kT - 1
assert max(abs(slow_q_error), abs(slow_p_error)) < 0.02

# Explicit trajectories with a finite inner loop, at twice critical friction.
stress_gamma = 4 * threshold
stress = coloured(stress_gamma, alpha)
stress_r = threshold / friction(stress, omega_fast).real
stress_C = covariance(spring, kappa, stress, half_period)
stress_matrix = stress_C[0, 0] * spring / kT
rng = np.random.default_rng(12)
replicas, inner, warmup, sampled = 20000, 16, 120, 120
small = half_period / inner
q = rng.normal(size=replicas) * np.sqrt(kT / spring)
p = rng.normal(size=replicas) * np.sqrt(kT)
aux = rng.normal(size=replicas) * np.sqrt(kT)
total_rate = stress_gamma + alpha
fade = np.exp(-total_rate * small)
amplitude = np.sqrt(kT * (1 - fade**2) / total_rate)
vp, va = np.sqrt(stress_gamma), np.sqrt(alpha)
sampled_sum = 0.0
for outer_step in range(warmup + sampled):
    p -= 0.5 * half_period * kappa * q
    for _ in range(inner):
        p -= 0.5 * small * spring * q
        q += 0.5 * small * p
        change = (amplitude * rng.normal(size=replicas)
                  - (1 - fade) * (vp * p + va * aux) / total_rate)
        p += vp * change
        aux += va * change
        q += 0.5 * small * p
        p -= 0.5 * small * spring * q
    p -= 0.5 * half_period * kappa * q
    if outer_step >= warmup:
        sampled_sum += np.mean(q**2)
stress_simulated = sampled_sum / sampled * spring / kT
# Sampling noise is about half a percent; the inner step adds a similar amount.
assert abs(stress_simulated / stress_matrix - 1) < 0.03

print(f"fast frequency Omega = {omega_fast:.4f} a.u.")
print(f"slow-force curvature kappa = {kappa:.3e} a.u.")
print(f"kT = {kT:.4f} hartree = {kT * KELVIN:.1f} K")
print(f"kernel: gamma = {gamma:.4f}, alpha = {alpha:.4f} a.u.")
print(f"half period pi/Omega = {half_period:.2f} a.u. "
      f"= {half_period * FS:.3f} fs")
print(f"no thermostat: first unstable step = {edge:.2f} a.u.")
print(f"no thermostat: worst step = {worst:.2f} a.u.")
print(f"no thermostat: log growth per step = {growth:.5f}")
print(f"response-sum identity, largest error = {identity_error:.1e}")
print(f"threshold kappa/Omega = {threshold:.3e} a.u.")
for (curvature, order), value in zip(cases, critical):
    sign = "+" if curvature > 0 else "-"
    print(f"critical friction, n={order}, kappa sign {sign}: {value:.4e} a.u.")
print(f"chosen friction Gamma(Omega) = {Gamma:.3e} a.u., r = {r:.3f}")
print(f"half-critical friction: largest radius = {weak_radius.max():.5f}")
print(f"chosen friction: largest radius, steps {steps[0]:.0f} to "
      f"{steps[-1]:.1f} a.u. = {strong_radius.max():.5f}")
print(f"predicted worst variance error = {100 * bound:.2f} %")
print(f"weak-coupling limit, worst q, p errors = "
      f"{100 * peak_errors[0]:.2f}, {100 * peak_errors[1]:.2f} %")
for scale, deviation in zip((1.0, 0.1, 0.01), deviations):
    print(f"coupling x {scale:g}: formula deviation = {deviation:.2e}")
print("step/a.u.  radius bare  radius GLE  q error/%  p error/%")
for dt in (50.0, 100.0, 150.0, worst, half_period, 230.0, 300.0, 400.0, 600.0):
    bare = radii(spring, kappa, undamped, np.array([dt]))[0]
    damped = radii(spring, kappa, kernel, np.array([dt]))[0]
    C = covariance(spring, kappa, kernel, dt)
    q_error = 100 * (C[0, 0] * (spring + kappa) / kT - 1)
    p_error = 100 * (C[1, 1] / kT - 1)
    print(f"{dt:8.2f}   {bare:9.5f}   {damped:9.5f}  "
          f"{q_error:8.3f}  {p_error:8.3f}")
print(f"slow mode omega_L = {omega_slow:.2e} a.u., step = {outer:.0f} a.u. "
      f"= {outer * FS:.3f} fs")
print(f"inertia factor 1+gamma/alpha = {inertia:.3f}")
print(f"best alpha/Omega for least inertia = {best:.4f}")
print(f"coloured: slow frequency = {slow_frequency:.4e} a.u.")
print(f"coloured: frequency formula = {frequency_formula:.4e} a.u.")
print(f"coloured: slow energy damping = {slow_damping:.4e} a.u.")
print(f"coloured: damping formula = {damping_formula:.4e} a.u.")
print(f"coloured: energy damping time = {FS / slow_damping / 1000:.2f} ps")
print(f"white: slowest amplitude decay rate = {white_rate:.4e} a.u.")
print(f"slow mode q, p variance errors = "
      f"{100 * slow_q_error:.3f}, {100 * slow_p_error:.3f} %")
print(f"trajectory test: r = {stress_r:.2f}, step = pi/Omega, "
      f"{inner} inner steps")
print(f"trajectory test: {replicas} replicas, {sampled} sampled outer steps")
print(f"Omega^2<q^2>/kT: trajectories = {stress_simulated:.4f}")
print(f"Omega^2<q^2>/kT: transfer matrix = {stress_matrix:.4f}")
print(f"Omega^2<q^2>/kT: resonance formula = "
      f"{1 + stress_r / (2 * (1 - stress_r)):.4f}")
print("done: every assertion held")
```

Running it gives:

```
fast frequency Omega = 0.0150 a.u.
slow-force curvature kappa = 2.250e-06 a.u.
kT = 0.0010 hartree = 315.8 K
kernel: gamma = 0.0030, alpha = 0.0150 a.u.
half period pi/Omega = 209.44 a.u. = 5.066 fs
no thermostat: first unstable step = 207.37 a.u.
no thermostat: worst step = 208.40 a.u.
no thermostat: log growth per step = 0.01563
response-sum identity, largest error = 2.3e-07
threshold kappa/Omega = 1.500e-04 a.u.
critical friction, n=1, kappa sign +: 1.5076e-04 a.u.
critical friction, n=2, kappa sign +: 1.5076e-04 a.u.
critical friction, n=3, kappa sign +: 1.5074e-04 a.u.
critical friction, n=1, kappa sign -: 1.5230e-04 a.u.
chosen friction Gamma(Omega) = 1.500e-03 a.u., r = 0.100
half-critical friction: largest radius = 1.02363
chosen friction: largest radius, steps 20 to 699.5 a.u. = 0.98658
predicted worst variance error = 5.56 %
weak-coupling limit, worst q, p errors = 5.56, 5.56 %
coupling x 1: formula deviation = 1.44e-02
coupling x 0.1: formula deviation = 1.41e-03
coupling x 0.01: formula deviation = 1.41e-04
step/a.u.  radius bare  radius GLE  q error/%  p error/%
   50.00     1.00000     0.96678     0.097    -0.096
  100.00     1.00000     0.93465     0.440    -0.425
  150.00     1.00000     0.90360     1.317    -1.208
  208.40     1.01575     0.86863     6.543    -4.457
  209.44     1.00000     0.86802     6.640    -4.377
  230.00     1.00000     0.85604    -4.855     5.913
  300.00     1.00000     0.81649    -0.360     0.290
  400.00     1.00000     0.76314     4.750    -3.699
  600.00     1.00000     0.66666     4.061    -3.093
slow mode omega_L = 5.00e-04 a.u., step = 300 a.u. = 7.257 fs
inertia factor 1+gamma/alpha = 1.200
best alpha/Omega for least inertia = 1.0000
coloured: slow frequency = 4.5687e-04 a.u.
coloured: frequency formula = 4.5644e-04 a.u.
coloured: slow energy damping = 2.3154e-06 a.u.
coloured: damping formula = 2.3148e-06 a.u.
coloured: energy damping time = 10.45 ps
white: slowest amplitude decay rate = 1.9140e-04 a.u.
slow mode q, p variance errors = 0.326, -0.190 %
trajectory test: r = 0.50, step = pi/Omega, 16 inner steps
trajectory test: 20000 replicas, 120 sampled outer steps
Omega^2<q^2>/kT: trajectories = 1.4963
Omega^2<q^2>/kT: transfer matrix = 1.5075
Omega^2<q^2>/kT: resonance formula = 1.5000
done: every assertion held
```
